# Without scattering, heavy ions do not make q = 0 phonons adiabatic in metals: a numerical check

```python
# Result under test: in a metal the phonon stiffness is
#   K(q, w) = K_frozen - N<g^2> R(q, w),
#   R = 1 - 2 w / (Z + sqrt(Z - p) sqrt(Z + p)),  Z = w + i*gamma,  p = q*vF,
# so R = 0 for q -> 0 at fixed w (no scattering) and R = 1 for w -> 0 at fixed q.
# R = 1 is the adiabatic (static) answer. Symbols:
#   u      relative displacement of the two sublattices of a honeycomb lattice
#   g      derivative of a band energy with respect to u; N density of states
#   gamma  relaxation rate of the Fermi-surface deformation
#   K_frozen / K_adiabatic: electronic stiffness with occupations kept / relaxed
# The closed form holds for a circular Fermi line and g ~ sin(angle from q).
# Energies in eV, lengths in angstrom, internal time unit hbar/eV.
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import expit

hopping, bond, slope = 3.0, 1.5, 5.0
mu0, kT = 0.6, 0.05
reduced_mass_u, phonon = 50.0, 0.040
hbar_fs = const.hbar / const.e * 1e15
to_cm = const.e / (const.h * const.c * 100.0)
velocity = 1.5 * hopping * bond


def lattice_terms(k1, k2):
    """Off-diagonal Bloch element at u = 0 and its derivative for u along x."""
    e1, e2 = np.exp(1j * k1), np.exp(1j * k2)
    return hopping * (1 + e1 + e2), -slope * np.sqrt(3) / 2 * (e1 - e2)


def grid_terms(n):
    k = 2 * np.pi * np.arange(n) / n
    k1, k2 = np.meshgrid(k, k, indexing="ij")
    return lattice_terms(k1.ravel(), k2.ravel())


def fermi(energy, mu=mu0):
    return expit((mu - energy) / kT)


def fermi_surface_term(F0, F1):
    """2 sum_k (-df/dE) g^2 over both bands, and the mean of g."""
    E = np.abs(F0)
    g = np.real(np.conj(F0) * F1) / E
    wp = fermi(E) * (1 - fermi(E)) / kT
    wm = fermi(-E) * (1 - fermi(-E)) / kT
    return 2 * np.mean((wp + wm) * g**2), np.sum((wp - wm) * g) / np.sum(wp + wm)


# --- coupling near the two valleys: g ~ sin(angle between k and u) -------------
angles = np.array([0.0, 0.4, 1.1, np.pi / 2, 2.5])
small = 1e-4
valley_g = []
for sign in (1, -1):
    kx = sign * 4 * np.pi / (3 * np.sqrt(3) * bond) + small * np.cos(angles)
    ky = small * np.sin(angles)
    k1 = bond * (np.sqrt(3) / 2 * kx - 1.5 * ky)
    k2 = bond * (-np.sqrt(3) / 2 * kx - 1.5 * ky)
    f0, f1 = lattice_terms(k1, k2)
    assert np.allclose(np.abs(f0) / small, velocity, rtol=1e-3)
    valley_g.append(np.real(np.conj(f0) * f1) / np.abs(f0))
assert np.allclose(np.abs(valley_g[0]), 1.5 * slope * np.abs(np.sin(angles)), atol=5e-3)
assert np.allclose(valley_g[0], -valley_g[1], atol=5e-3)

# --- frozen-phonon stiffness with relaxed and with kept occupations -------------
F0, F1 = grid_terms(151)
E0 = np.abs(F0)
occupation_difference = fermi(-E0) - fermi(E0)
electrons = 2 * np.mean(fermi(E0) + fermi(-E0))


def relaxed_free_energy(u):
    E = np.abs(F0 + u * F1)
    mu = brentq(lambda m: 2 * np.mean(fermi(E, m) + fermi(-E, m)) - electrons,
                mu0 - 0.05, mu0 + 0.05, xtol=1e-13)
    logs = np.logaddexp(0, (mu - E) / kT) + np.logaddexp(0, (mu + E) / kT)
    return -2 * kT * np.mean(logs) + mu * electrons


def kept_occupation_energy(u):
    return -2 * np.mean(occupation_difference * np.abs(F0 + u * F1))


def second_difference(function, h=1e-3):
    return (function(h) - 2 * function(0.0) + function(-h)) / h**2


K_adiabatic = second_difference(relaxed_free_energy)
K_frozen = second_difference(kept_occupation_energy)
gap_K = K_frozen - K_adiabatic
surface, mean_g = fermi_surface_term(F0, F1)
surface_fine, _ = fermi_surface_term(*grid_terms(241))
cell_area = 1.5 * np.sqrt(3) * bond**2
dos_cone = 2 * mu0 * cell_area / (np.pi * velocity**2)
g2_cone = 9 / 8 * slope**2
assert abs(mean_g) < 1e-6
assert abs(gap_K / surface - 1) < 5e-3
assert abs(surface / surface_fine - 1) < 1e-2
# band curvature and warping correct the cone at order (mu/hopping)^2 = 0.04
assert abs(surface_fine / (dos_cone * g2_cone) - 1) < 0.08


# --- real-time electrons under an oscillating uniform displacement --------------
def interband_stiffness(w2):
    across = np.imag(np.conj(F0) * F1) / E0
    return -2 * np.mean(occupation_difference * across**2 * 4 * E0 / (4 * E0**2 - w2))


def driven_stiffness(w, u0=1e-3):
    """Component of dE/du in phase with u for a two-period pulse."""
    duration = 4 * np.pi / w
    steps = int(np.ceil(duration * hbar_fs / 0.1))
    dt = duration / steps

    def displacement(t):
        return u0 * np.sin(np.pi * t / duration)**2 * np.cos(w * t)

    a = np.full(F0.shape, np.sqrt(0.5), dtype=complex)
    b = -np.conj(F0) / E0 * np.sqrt(0.5)
    work = norm = speed2 = 0.0
    previous = 0.0
    for j in range(steps):
        F = F0 + displacement((j + 0.5) * dt) * F1
        E = np.abs(F)
        c = np.cos(E * dt)
        rot = (-1j * np.sin(E * dt) / E) * F
        a, b = c * a + rot * b, c * b - np.conj(rot) * a
        u = displacement((j + 1) * dt)
        slope_E = 4 * np.mean(occupation_difference * np.real(np.conj(a) * F1 * b))
        work += slope_E * u
        norm += u * u
        speed2 += ((u - previous) / dt)**2
        previous = u
    return work / norm, speed2 / norm


assert abs(interband_stiffness(0.0) - K_frozen) < 1e-3
K_total = (reduced_mass_u * const.atomic_mass
           * (phonon * const.e / const.hbar)**2 / const.e * 1e-20)
driven = []
for mass in (reduced_mass_u / 16, reduced_mass_u / 4, reduced_mass_u):
    omega_si = np.sqrt(K_total * const.e * 1e20 / (mass * const.atomic_mass))
    w = const.hbar * omega_si / const.e
    K_w, w2 = driven_stiffness(w)
    assert abs(K_w - interband_stiffness(w2)) < 3e-3
    assert abs(K_w - K_frozen) < 0.05 * gap_K
    driven.append((mass, w, K_w - K_adiabatic))
assert abs(driven[2][2] - gap_K) < abs(driven[0][2] - gap_K)


# --- closed form against the kinetic equation on the Fermi line -----------------
def response_factor(w, p, gamma=0.0):
    Z = w + 1j * gamma
    return 1 - 2 * w / (Z + np.sqrt(Z - p + 0j) * np.sqrt(Z + p + 0j))


def kinetic_response(coupling, w, p, gamma, n=400):
    theta = 2 * np.pi * (np.arange(n) + 0.5) / n
    g = coupling(theta)
    drift = 1j * p * np.cos(theta)
    relax = gamma * (np.eye(n) - np.full((n, n), 1.0 / n))
    matrix = np.diag(drift - 1j * w) + relax
    psi = np.linalg.solve(matrix, drift * g + relax @ g)
    return np.mean(g * psi) / np.mean(g * g)


for w, p, gamma in ((1, 0, 0.3), (1, 0, 5), (1, 0.5, 0.2), (1, 2, 0.3), (1, 5, 2), (0.1, 1, 0.2)):
    assert abs(kinetic_response(np.sin, w, p, gamma) - response_factor(w, p, gamma)) < 1e-8
constant_coupling = abs(kinetic_response(np.ones_like, 1.0, 0.0, 10.0))
assert constant_coupling < 1e-10
nearly_clean = kinetic_response(np.sin, 0.2, 1.0, 0.01, n=1600)
assert abs(abs(1 - nearly_clean) - 2 * 0.2) < 0.02
assert abs(abs(nearly_clean) - 1) < 0.03


# --- closed form against the quantum intraband sum on a Dirac cone --------------
def quantum_response(Z, p):
    x, wx = np.polynomial.legendre.leggauss(240)
    k = 0.8 * (x + 1)
    theta = 2 * np.pi * (np.arange(240) + 0.5) / 240
    kk = k[:, None] * np.exp(1j * theta)[None, :]
    k1, k2 = kk - p / 2, kk + p / 2
    e1, e2 = np.abs(k1), np.abs(k2)
    overlap = 0.5 * (1 - np.real(k1 * k2 / (e1 * e2)))
    kernel = overlap * (fermi(e1) - fermi(e2)) / (e1 - e2 + Z)
    total = np.sum((0.8 * wx * k)[:, None] * kernel) * 2 * np.pi / 240
    return -total / (np.pi * mu0)


for ratio in (0.2j, 0.5 + 0.2j, 1.0 + 0.2j, 2.0 + 0.2j):
    p = 0.02
    assert abs(quantum_response(ratio * p, p) - response_factor(ratio * p, p)) < 3e-3
finite_q_error = []
for factor in (1, 2, 5):
    Z, p = phonon * (1 + 0.2j), factor * phonon
    finite_q_error.append(abs(quantum_response(Z, p) - response_factor(Z, p)))
assert max(finite_q_error) < 0.1

# --- order of limits ------------------------------------------------------------
q_first = response_factor(1.0, 1e-4)
w_first = response_factor(1e-4, 1.0)
assert abs(q_first) < 1e-3 and abs(w_first - 1) < 1e-3


def phonon_energy_and_width(p, gamma=0.0):
    R = response_factor(phonon, p, gamma)
    root = phonon * np.sqrt(1 + gap_K / K_total * (1 - R))
    return 1e3 * root.real, -2e3 * root.imag, R


print(f"hopping {hopping:.1f} eV, bond {bond:.1f} angstrom, slope {slope:.1f} eV/angstrom")
print(f"chemical potential {mu0:.2f} eV, electronic kT {kT:.2f} eV")
print(f"reduced ion mass {reduced_mass_u:.0f} u, static phonon energy {1e3*phonon:.0f} meV")
print(f"hbar times Fermi velocity: {velocity:.2f} eV angstrom")
print(f"cone density of states, both spins: {dos_cone:.4f} states/eV/cell")
print(f"cone mean squared coupling: {g2_cone:.2f} eV^2/angstrom^2")
print(f"cone N<g^2>: {dos_cone*g2_cone:.3f} eV/angstrom^2")
print(f"lattice Fermi-surface term N<g^2>: {surface:.3f} eV/angstrom^2")
print(f"electronic stiffness, relaxed occupations: {K_adiabatic:.3f} eV/angstrom^2")
print(f"electronic stiffness, kept occupations: {K_frozen:.3f} eV/angstrom^2")
print(f"difference kept - relaxed: {gap_K:.3f} eV/angstrom^2")
print(f"total static stiffness K_tot: {K_total:.2f} eV/angstrom^2")
print(f"ratio difference/K_tot: {gap_K/K_total:.4f}")
print("real-time drive at q=0: excess over relaxed stiffness, and crossover q = w/vF")
for mass, w, excess in driven:
    print(f"  mass {mass:.3f} u, energy {1e3*w:.1f} meV: excess {excess:.4f} "
          f"eV/angstrom^2, q {w/velocity:.5f} 1/angstrom")
top, _, _ = phonon_energy_and_width(0.0)
print(f"clean phonon energy at q=0: {top:.3f} meV = {top*1e-3*to_cm:.1f} cm^-1")
print(f"static phonon energy: {1e3*phonon:.3f} meV = {phonon*to_cm:.1f} cm^-1")
shift = top - 1e3 * phonon
print(f"hardening: {shift:.3f} meV = {shift*1e-3*to_cm:.1f} cm^-1, {100*shift/(1e3*phonon):.2f} percent")
print(f"R for q*vF/w = 1e-4: {q_first.real:.5f}; R for w/(q*vF) = 1e-4: {w_first.real:.5f}")
print("no scattering, circular Fermi line, leading order (R at the static w, which overestimates the hardening at q*vF = w): q*vF/w, q (1/angstrom), Re R, Im R, energy (meV), full width (meV)")
for factor in (0.0, 0.5, 1.0, 2.0, 5.0):
    energy, width, R = phonon_energy_and_width(factor * phonon)
    print(f"  {factor:.1f}  {factor*phonon/velocity:.5f}  {R.real:.3f}  {R.imag:.3f}  "
          f"{energy:.3f}  {abs(width):.3f}")
print("q=0, leading order (R at the static w): gamma/w, hbar*gamma (meV), Re R, Im R, energy (meV), full width (meV)")
for factor in (0.1, 1.0, 10.0):
    energy, width, R = phonon_energy_and_width(0.0, factor * phonon)
    print(f"  {factor:.1f}  {1e3*factor*phonon:.0f}  {R.real:.3f}  {R.imag:.3f}  "
          f"{energy:.3f}  {width:.3f}")
print(f"relaxation time 1/gamma at gamma = w: {hbar_fs/phonon:.1f} fs")
print(f"|R| for constant coupling, q=0, gamma = 10 w: {constant_coupling:.1e}")
print("error of closed form for R from finite q, at q*vF/w = 1, 2, 5 (w + 0.2 i w):")
print("  " + ", ".join(f"{value:.4f}" for value in finite_q_error))
print("finished without a failed check")
```

It prints:

```
hopping 3.0 eV, bond 1.5 angstrom, slope 5.0 eV/angstrom
chemical potential 0.60 eV, electronic kT 0.05 eV
reduced ion mass 50 u, static phonon energy 40 meV
hbar times Fermi velocity: 6.75 eV angstrom
cone density of states, both spins: 0.0490 states/eV/cell
cone mean squared coupling: 28.12 eV^2/angstrom^2
cone N<g^2>: 1.378 eV/angstrom^2
lattice Fermi-surface term N<g^2>: 1.404 eV/angstrom^2
electronic stiffness, relaxed occupations: -13.960 eV/angstrom^2
electronic stiffness, kept occupations: -12.556 eV/angstrom^2
difference kept - relaxed: 1.404 eV/angstrom^2
total static stiffness K_tot: 19.14 eV/angstrom^2
ratio difference/K_tot: 0.0734
real-time drive at q=0: excess over relaxed stiffness, and crossover q = w/vF
  mass 3.125 u, energy 160.0 meV: excess 1.3792 eV/angstrom^2, q 0.02370 1/angstrom
  mass 12.500 u, energy 80.0 meV: excess 1.3977 eV/angstrom^2, q 0.01185 1/angstrom
  mass 50.000 u, energy 40.0 meV: excess 1.4023 eV/angstrom^2, q 0.00593 1/angstrom
clean phonon energy at q=0: 41.441 meV = 334.2 cm^-1
static phonon energy: 40.000 meV = 322.6 cm^-1
hardening: 1.441 meV = 11.6 cm^-1, 3.60 percent
R for q*vF/w = 1e-4: -0.00000; R for w/(q*vF) = 1e-4: 1.00000
no scattering, circular Fermi line, leading order (R at the static w, which overestimates the hardening at q*vF = w): q*vF/w, q (1/angstrom), Re R, Im R, energy (meV), full width (meV)
  0.0  0.00000  0.000  0.000  41.441  0.000
  0.5  0.00296  -0.072  0.000  41.543  0.000
  1.0  0.00593  -1.000  0.000  42.834  0.000
  2.0  0.01185  0.500  0.866  40.746  2.494
  5.0  0.02963  0.920  0.392  40.121  1.146
q=0, leading order (R at the static w): gamma/w, hbar*gamma (meV), Re R, Im R, energy (meV), full width (meV)
  0.1  4  0.010  0.099  41.427  0.280
  1.0  40  0.500  0.500  40.733  1.441
  10.0  400  0.990  0.099  40.015  0.290
relaxation time 1/gamma at gamma = w: 16.5 fs
|R| for constant coupling, q=0, gamma = 10 w: 1.2e-16
error of closed form for R from finite q, at q*vF/w = 1, 2, 5 (w + 0.2 i w):
  0.0002, 0.0018, 0.0135
finished without a failed check
```
